\section*{Charge Conjugation of Dirac Bilinears and the QED Interaction}

\section*{Setting}

Charge conjugation exchanges particles and antiparticles without moving them in space or time. This problem constructs its matrix, finds how it acts on the sixteen Dirac bilinears, and determines what the photon field must do for quantum electrodynamics to respect it.

Parts (a) to (e) use $\hbar=c=1$ and the metric $(+,-,-,-)$. The matrix $\gamma^0$ is hermitian, the $\gamma^i$ are anti-hermitian, and
\[
\gamma^5=i\gamma^0\gamma^1\gamma^2\gamma^3,\qquad
\sigma^{\mu\nu}=\tfrac{i}{2}[\gamma^\mu,\gamma^\nu],\qquad \bar\psi=\psi^\dagger\gamma^0 .
\]
A particle of charge $q$ and mass $m$ is described by
\begin{equation}
\mathcal L=\bar\psi(i\gamma^\mu\partial_\mu-m)\psi-q\,\bar\psi\gamma^\mu\psi\,A_\mu-\tfrac14F_{\mu\nu}F^{\mu\nu}.
\label{lag}
\end{equation}
The order of the field operators in the bilinears matters and is settled in part (d).

\section*{(a) The matrix}

\textbf{Question.} Let $\psi$ solve the Dirac equation for charge $q$ in a given potential. Which condition on $C$ makes $\psi_c=C\bar\psi^T$ a solution for charge $-q$ in the same potential? Find such a $C$, and decide how far it is unique and whether it is symmetric.

\textbf{Solution.} The equation is $[\gamma^\mu(i\partial_\mu-qA_\mu)-m]\psi=0$. Take its hermitian conjugate, multiply by $\gamma^0$ from the right, and use $\gamma^{\mu\dagger}\gamma^0=\gamma^0\gamma^\mu$:
\[
-i\,\partial_\mu\bar\psi\,\gamma^\mu-qA_\mu\bar\psi\gamma^\mu-m\bar\psi=0 .
\]
Transpose, multiply by $C$ from the left, and insert $C^{-1}C$ before $\bar\psi^T$:
\[
\left[C\gamma^{\mu T}C^{-1}(-i\partial_\mu-qA_\mu)-m\right]C\bar\psi^T=0 .
\]
The wanted equation is $[\gamma^\mu(i\partial_\mu+qA_\mu)-m]\psi_c=0$. It follows if $C\gamma^{\mu T}C^{-1}=-\gamma^\mu$, or
\begin{equation}
C^{-1}\gamma^\mu C=-\gamma^{\mu T}.
\label{defC}
\end{equation}

In the Dirac representation $\gamma^0,\gamma^2$ are symmetric and $\gamma^1,\gamma^3$ antisymmetric. So $C$ must anticommute with the first pair and commute with the second. The product $\gamma^2\gamma^0$ does both, and we take
\begin{equation}
C=i\gamma^2\gamma^0=\begin{pmatrix}0&0&0&-1\\0&0&1&0\\0&-1&0&0\\1&0&0&0\end{pmatrix}.
\end{equation}
Its properties follow from the algebra:
\begin{align*}
C^2&=-\gamma^2\gamma^0\gamma^2\gamma^0=(\gamma^2)^2(\gamma^0)^2=-1,\\
C^\dagger&=-i\gamma^{0\dagger}\gamma^{2\dagger}=i\gamma^0\gamma^2=-C,\\
C^T&=i\gamma^{0T}\gamma^{2T}=i\gamma^0\gamma^2=-C .
\end{align*}
Hence $C^{-1}=C^\dagger=C^T=-C$: the matrix is unitary and antisymmetric.

If $C'$ also satisfies \eqref{defC}, then
\[
C'C^{-1}\gamma^\mu=C'(C^{-1}\gamma^\mu C)C^{-1}=-C'\gamma^{\mu T}C^{-1}=\gamma^\mu C'C^{-1}.
\]
Products of the $\gamma^\mu$ span all $4\times4$ matrices, so $C'C^{-1}$ commutes with every matrix and is a number. Thus $C$ is unique up to a factor.

In another representation, $\gamma'^\mu=S\gamma^\mu S^{-1}$, condition \eqref{defC} is solved by $C'=SCS^T$. Since $(SCS^T)^T=SC^TS^T=-SCS^T$, antisymmetry holds in every representation. Unitarity is kept when $S$ is unitary.

\section*{(b) The operation on the quantum field}

\textbf{Question.} A linear unitary operator $U$ acts as $U\psi U^{-1}=C\bar\psi^T$. Find $U\bar\psi U^{-1}$, and find what $U$ does to the particle operators of the free field.

\textbf{Solution.} In components, $\bar\psi^T=\gamma^{0T}\psi^{\dagger T}$ gives $U\psi_aU^{-1}=(C\gamma^{0T})_{ac}\psi_c^\dagger$. The hermitian conjugate, written as a row, is $U\psi^\dagger U^{-1}=\psi^T\gamma^{0T}C^\dagger$, because $(\gamma^0)^*=\gamma^{0T}$. With $C^\dagger=C^{-1}$ and $C^{-1}\gamma^0=-\gamma^{0T}C^{-1}$,
\begin{equation}
U\bar\psi U^{-1}=\psi^T\gamma^{0T}C^{-1}\gamma^0=-\psi^T(\gamma^{0T})^2C^{-1}=-\psi^TC^{-1}.
\label{barrule}
\end{equation}
An extra phase in the rule for $\psi$ would appear here as its complex conjugate and cancel in every bilinear.

For the free field write, with normalization factors $N_p$,
\[
\psi=\sum_{p,s}N_p\left(b_{ps}u_{ps}e^{-ip\cdot x}+d_{ps}^\dagger v_{ps}e^{ip\cdot x}\right),\qquad v_{ps}=C\bar u_{ps}^T .
\]
This choice of $v$ is allowed. Transposing $\bar u(\gamma\cdot p-m)=0$ and multiplying by $C$ gives $(-\gamma\cdot p-m)C\bar u^T=0$, which is the equation for $v$. The algebra of \eqref{barrule} gives $\bar v=-u^TC^{-1}$. Therefore $\bar v^T=-(C^{-1})^Tu=C^{-1}u$, and $C\bar v^T=u$. Consequently
\[
C\bar\psi^T=\sum_{p,s}N_p\left(d_{ps}u_{ps}e^{-ip\cdot x}+b_{ps}^\dagger v_{ps}e^{ip\cdot x}\right),
\]
and comparison with $U\psi U^{-1}$ yields
\begin{equation}
Ub_{ps}U^{-1}=d_{ps},\qquad Ud_{ps}U^{-1}=b_{ps}.
\end{equation}
Particle and antiparticle are exchanged at fixed momentum and spin label.

Such a $U$ exists. For one mode let $f=(b-d)/\sqrt2$ and $g=(b+d)/\sqrt2$. The unitary operator $1-2f^\dagger f$ reverses $f$ and leaves $g$ alone, which exchanges $b$ and $d$. The product of these factors over all modes is $U$, and it leaves the vacuum unchanged.

\section*{(c) Signs of the matrices}

\textbf{Question.} For $\Gamma=1,\ i\gamma^5,\ \gamma^\mu,\ \gamma^\mu\gamma^5,\ \sigma^{\mu\nu}$, find the sign $\varepsilon_\Gamma$ in $(C^{-1}\Gamma C)^T=\varepsilon_\Gamma\Gamma$.

\textbf{Solution.} The unit matrix has $\varepsilon=+1$, and \eqref{defC} gives $\varepsilon=-1$ for $\gamma^\mu$. For two factors the minus signs cancel, but transposition reverses the order:
\[
C^{-1}\gamma^\mu\gamma^\nu C=\gamma^{\mu T}\gamma^{\nu T}=(\gamma^\nu\gamma^\mu)^T .
\]
The commutator in $\sigma^{\mu\nu}$ changes sign under this reversal, so $\varepsilon=-1$. For $\gamma^5$ there are four minus signs and a reversal of four anticommuting factors, which takes six exchanges:
\[
C^{-1}\gamma^5C=i(\gamma^3\gamma^2\gamma^1\gamma^0)^T=(-1)^6\gamma^{5T}=\gamma^{5T},
\]
so $\varepsilon=+1$. Finally,
\[
C^{-1}\gamma^\mu\gamma^5C=-\gamma^{\mu T}\gamma^{5T}=-(\gamma^5\gamma^\mu)^T=+(\gamma^\mu\gamma^5)^T,
\]
so $\varepsilon=+1$. In summary,
\begin{equation}
\varepsilon_S=\varepsilon_P=\varepsilon_A=+1,\qquad \varepsilon_V=\varepsilon_T=-1 .
\label{signs}
\end{equation}

These signs also fix the symmetry of $\Gamma C$. From $C\Gamma^T=\varepsilon_\Gamma\Gamma C$ one has $(\Gamma C)^T=-C\Gamma^T=-\varepsilon_\Gamma\Gamma C$. The $4+6=10$ vector and tensor matrices are symmetric, the $1+1+4=6$ others antisymmetric, as a basis of $4\times4$ matrices requires.

\section*{(d) The bilinears and the anticommutation sign}

\textbf{Question.} Transform $\bar\psi\Gamma\psi$, keeping the equal-time anticommutator. Which operator ordering gives a pure sign? What would commuting spinors give?

\textbf{Solution.} Let $M=C^{-1}\Gamma C$, so $M^T=\varepsilon_\Gamma\Gamma$. By \eqref{barrule},
\[
U\bar\psi\Gamma\psi U^{-1}=-\psi^TM\bar\psi^T=-M_{ab}\psi_a\bar\psi_b .
\]
From $\{\psi_a(\mathbf x),\psi_c^\dagger(\mathbf y)\}=\delta_{ac}\delta^3(\mathbf x-\mathbf y)$ it follows that $\psi_a\bar\psi_b=-\bar\psi_b\psi_a+\gamma^0_{ab}\delta^3(0)$ at coinciding points. The symbol $\delta^3(0)$ is understood with a cutoff on the modes that keeps $-\mathbf p$ whenever it keeps $\mathbf p$; only then does the anticommutator stay proportional to $\delta_{ac}$. Then
\begin{align}
U\bar\psi\Gamma\psi U^{-1}&=\bar\psi_bM_{ab}\psi_a-M_{ab}\gamma^0_{ab}\,\delta^3(0)\notag\\
&=\varepsilon_\Gamma\,\bar\psi\Gamma\psi-\varepsilon_\Gamma\,\mathrm{tr}(\Gamma\gamma^0)\,\delta^3(0).
\label{raw}
\end{align}
The minus sign of \eqref{barrule} has been cancelled by the one from exchanging the fields. Among the sixteen matrices the trace is nonzero for $\Gamma=\gamma^0$ alone, where it equals 4. So $\psi^\dagger\psi\to-\psi^\dagger\psi+4\delta^3(0)$. For the free field the constant is twice the vacuum value $2\delta^3(0)$ of the unordered density, which counts the filled negative-energy states.

The commutator-ordered bilinear
\begin{equation}
O_\Gamma=\tfrac12\Gamma_{ab}[\bar\psi_a,\psi_b]=\bar\psi\Gamma\psi-\tfrac12\mathrm{tr}(\Gamma\gamma^0)\delta^3(0)
\end{equation}
has no such term:
\begin{equation}
UO_\Gamma U^{-1}=-\tfrac12M_{cd}[\psi_c,\bar\psi_d]=\tfrac12(M^T)_{dc}[\bar\psi_d,\psi_c]=\varepsilon_\Gamma O_\Gamma .
\label{main}
\end{equation}
Scalar, pseudoscalar and axial vector are even; vector and tensor are odd. For the free field, normal ordering subtracts the vacuum value of $O_\Gamma$. As $U$ leaves the vacuum unchanged, normal-ordered bilinears obey the same rule.

For commuting spinor components the exchange brings no sign, and the result is $-\varepsilon_\Gamma\bar\psi\Gamma\psi$. A conjugated wave function thus keeps a positive density. The reversal of the charge density comes from the anticommuting field.

\section*{(e) The free Lagrangian and the interaction}

\textbf{Question.} Is the free part of \eqref{lag} invariant? If the photon field transforms as $A_\mu\to\eta A_\mu$ with $\eta=\pm1$, which $\eta$ leaves the interaction invariant?

\textbf{Solution.} The mass term is even because $\varepsilon_S=+1$. For the kinetic term define
\[
R=\tfrac i2\gamma^\mu_{ab}[\bar\psi_a,\partial_\mu\psi_b],\qquad
L=\tfrac i2\gamma^\mu_{ab}[\partial_\mu\bar\psi_a,\psi_b].
\]
The steps of \eqref{main} carry over, but the derivative moves to the other field: $R\to-L$ and $L\to-R$. The symmetric form $\frac12(R-L)$ is invariant. It differs from $R$ by $\frac12(R+L)=\frac i2\partial_\mu j^\mu$, where $j^\mu=O_{\gamma^\mu}$. This is a total derivative and does not affect the action. The term $F_{\mu\nu}F^{\mu\nu}$ is quadratic in $A$ and even for both values of $\eta$.

The free theory therefore leaves $\eta$ open, and the coupling decides:
\begin{equation}
-q\,j^\mu A_\mu\ \longrightarrow\ -q\,(-j^\mu)(\eta A_\mu)=-\eta\,(-q\,j^\mu A_\mu).
\end{equation}
For $q\neq0$ it is invariant precisely when $\eta=-1$: the photon is $C$ odd. The field equation $\partial_\mu F^{\mu\nu}=qj^\nu$ agrees, since both sides then change sign. Each photon operator obeys $a\to-a$, so a state of $n$ photons acquires $(-1)^n$.

The interaction has no time derivatives, so in a covariant gauge $H_{\rm int}=q\int d^3x\,j^\mu A_\mu$. It commutes with $U$, now extended to photons. In Coulomb gauge the instantaneous Coulomb energy replaces the $A_0$ term; it is quadratic in $j^0$ and therefore also invariant. In the interaction picture the fields are free and part (b) applies. Every term of the perturbation series, the tree level included, then commutes with $U$. For example, Compton scattering on an electron and on a positron has equal amplitudes for equal momenta, spin labels and polarizations, because the two external photons contribute $(-1)^2$.

Invariance fails in two instructive cases. A prescribed external potential is a number that $U$ cannot change, so its coupling reverses unless the potential is reversed by hand. And a field $Z_\mu$ coupled to $g_V\bar\psi\gamma^\mu\psi+g_A\bar\psi\gamma^\mu\gamma^5\psi$ would need $\eta=-1$ for the first term and $\eta=+1$ for the second. No choice works if both constants are nonzero.

\section*{(f) One electron and its conjugate}

\textbf{Question.} In Hartree atomic units, keep the momenta $\pm\mathbf p$ with $\mathbf p=(2\pi/\ell)(1,2,2)$ in a periodic cube of side $\ell=0.25$ bohr and volume $V=\ell^3$. An electron is in the state $0.6\,|\mathbf p,\uparrow\rangle+0.8\,|{-\mathbf p},\downarrow\rangle$. Compare its bilinears at $\mathbf x=(\ell/10,0,0)$, $t=0$, with those of its conjugate. Then find the interaction energy density for $\Phi=2$ and $cA_x=1$ hartree per elementary charge.

\textbf{Solution.} Here $|\mathbf p|=3\times25.133=75.398$ and $c=137.036$, so $E=c\sqrt{p^2+c^2}=21433.7$ hartree and $c^2/E=0.87614$. Let $\mathbf n=\mathbf p/|\mathbf p|$ and $\kappa=cp/(E+c^2)$. The spinors, normalized to $u^\dagger u=1$, are
\[
u(\pm\mathbf p,\chi)=\frac{1}{\sqrt{1+\kappa^2}}\begin{pmatrix}\chi\\ \pm\kappa\,\boldsymbol\sigma\cdot\mathbf n\,\chi\end{pmatrix}.
\]
With vacuum values subtracted, the electron's bilinears are $\bar w\Gamma w/V$, where $w=0.6\,u(\mathbf p,\uparrow)e^{i\mathbf p\cdot\mathbf x}+0.8\,u(-\mathbf p,\downarrow)e^{-i\mathbf p\cdot\mathbf x}$.

In the scalar and in $j^0$ the cross terms are proportional to $\chi_\downarrow^\dagger\chi_\uparrow=0$. This leaves $(0.36+0.64)\,c^2/E=0.87614$ and $0.36+0.64=1$, in units of $1/V$. The pseudoscalar consists of cross terms. With $2\kappa/(1+\kappa^2)=cp/E=0.48206$,
\[
\bar u(-\mathbf p,\downarrow)\gamma^5u(\mathbf p,\uparrow)=\frac{cp}{E}\,\chi_\downarrow^\dagger\boldsymbol\sigma\cdot\mathbf n\,\chi_\uparrow=0.48206\,\frac{1+2i}{3}.
\]
The phase is $2\mathbf p\cdot\mathbf x=0.4\pi$, so
\[
V\langle P\rangle=2(0.6)(0.8)(0.48206)\,\mathrm{Re}\!\left[\frac{i(1+2i)}{3}e^{0.4\pi i}\right]=-0.2420 .
\]
Six components, covering all five classes, show the pattern. The last column is $\bar w_c\Gamma w_c$ for the commuting spinor $w_c=C\bar w^T$.
\begin{center}
\begin{tabular}{lrrr}
$V\times$ bilinear & electron & positron & commuting $w_c$\\
$1$ & $0.8761$ & $0.8761$ & $-0.8761$\\
$i\gamma^5$ & $-0.2420$ & $-0.2420$ & $0.2420$\\
$\gamma^0$ & $1.0000$ & $-1.0000$ & $1.0000$\\
$\gamma^1$ & $0.0503$ & $-0.0503$ & $0.0503$\\
$\gamma^1\gamma^5$ & $0.3100$ & $0.3100$ & $-0.3100$\\
$\sigma^{12}$ & $-0.3067$ & $0.3067$ & $-0.3067$
\end{tabular}
\end{center}
The $\sigma^{03}$ component vanishes for this state and cannot display its sign. The numerical check therefore checks \eqref{main} as an operator identity for all sixteen matrices.

The contact term can be counted here. The two spinors $u_{ps}$ and the two spinors $v_{-p,s}$ share the plane wave $e^{i\mathbf p\cdot\mathbf x}$ and form an orthonormal set of four ($u_{ps}$ and $v_{ps}$ with the same label are not orthogonal). The pair $\pm\mathbf p$ supplies two such sets, so the two momenta replace $\delta^3(0)$ by $2/V$, and $4\delta^3(0)$ becomes $8/V$. The vacuum value of the unordered $\psi^\dagger\psi$ is $4/V$, consistent with $4=-4+8$ in \eqref{raw}.

The interaction energy density is $q(\Phi j^0-cA_xj^1)$ with $q=-1$ for the electron field and $1/V=64$ bohr$^{-3}$:
\[
-64\,(2\times1.00000-1\times0.05034)=-124.78\ \text{hartree/bohr}^3 ,
\]
or $-3395.4$ eV/bohr$^3$. For the positron in the same potential both current components are reversed, and the result is $+124.78$ hartree/bohr$^3$. Reversing $\Phi$ and $\mathbf A$ as well restores $-124.78$ hartree/bohr$^3$. The value itself depends on the gauge of the chosen potential; the two sign changes do not.

\section*{Calculated quantities}
\begin{verbatim}
independent solutions for C: 1
symmetric / antisymmetric Gamma C: 10 / 6
nonzero elements of C (row, column, value), counted from 1:
  1 4 -1
  2 3 +1
  3 2 -1
  4 1 +1
speed of light: 137.035999 a.u.
box side: 0.25 bohr; volume: 0.015625 bohr^3
momentum p: 25.1327 50.2655 50.2655 a.u.
|p|: 75.3982 a.u.
energy with rest energy: 21433.656 hartree
rest energy / energy: 0.876139
point x / side: 0.10 0 0
amplitudes (+p up, -p down): 0.6 0.8
V times bilinear, vacuum subtracted (dimensionless):
name  electron  positron  commuting conjugate spinor
S      0.87614   0.87614  -0.87614
P     -0.24205  -0.24205   0.24205
V0     1.00000  -1.00000   1.00000
V1     0.05034  -0.05034   0.05034
V2    -0.38340   0.38340  -0.38340
V3     0.15576  -0.15576   0.15576
A0     0.32137   0.32137  -0.32137
A1     0.31000   0.31000  -0.31000
A2    -0.88633  -0.88633   0.88633
A3    -0.21864  -0.21864   0.21864
T01   -0.32137   0.32137  -0.32137
T02    0.16069  -0.16069   0.16069
T03    0.00000   0.00000   0.00000
T12   -0.30668   0.30668  -0.30668
T13    0.82661  -0.82661   0.82661
T23    0.24657  -0.24657   0.24657
V * contact term of unordered psi^dagger psi: 8.0000
V * vacuum value of unordered psi^dagger psi: 4.0000
V * vacuum value of ordered scalar: -3.504557
potential Phi: 2.0 hartree/e; c*A_x: 1.0 hartree/e
interaction energy density (hartree/bohr^3):
  electron, potential A: -124.7779
  positron, potential A: 124.7779
  positron, potential -A: -124.7779
electron, potential A: -3395.38 eV/bohr^3
\end{verbatim}
